# Graphene adhesion and the oxygen pressure for dissociative intercalation: a numerical check

```python
# Result under test: an oxygen layer of fixed atomic density s under graphene
# needs an O2 pressure higher by exp(2 w / (s kT)) than the same layer on bare
# metal. w = net adhesion per area (graphene on clean metal minus graphene on
# the oxygen-covered metal), kT = thermal energy.
# phi = layer free energy per O atom, mu = chemical potential per O atom, both
# counted from half an O2 molecule in its lowest level.
# Units: eV, nm, K; pressures are printed in Torr.
import itertools
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import gammaln

EV = const.e
KB = const.k / EV
HBAR = const.hbar / EV
TORR = const.atm / 760.0
PRESSURE_UNIT = EV / 1e-27 / TORR      # one eV/nm^3 in Torr

# Rough model parameters, regime of graphene on silver
temperature = 500.0
density = 5.0
adhesion_metal = 1.5
adhesion_oxygen = 1.0
binding = 0.65
mode_energy = 0.05
bond_length = 0.12
stretch_energy = 0.20
net_adhesion = adhesion_metal - adhesion_oxygen
kT = KB * temperature


def mode_free_energy(quantum, thermal):
    return quantum / 2 + thermal * np.log(1 - np.exp(-quantum / thermal))


def rotational_constant():
    inertia = 8 * const.atomic_mass * (bond_length * 1e-9) ** 2
    return const.hbar ** 2 / (2 * inertia) / EV


def gas_partition_density(T):
    """O2 molecular partition function per nm^3, spin triplet included."""
    mass = 32 * const.atomic_mass
    wave = const.h / np.sqrt(2 * np.pi * mass * const.k * T) * 1e9
    rotation = KB * T / (2 * rotational_constant())
    vibration = 1 / (1 - np.exp(-stretch_energy / (KB * T)))
    return 3 * rotation * vibration / wave ** 3


def layer_energy(T):
    return -binding + 3 * mode_free_energy(mode_energy, KB * T)


def threshold(T, w):
    """Threshold pressure in eV/nm^3."""
    exponent = 2 * (layer_energy(T) + w / density) / (KB * T)
    return KB * T * gas_partition_density(T) * np.exp(exponent)


# Test: classical rotation against the sum over the allowed odd levels
levels = np.arange(1, 200, 2)
rot_sum = np.sum((2 * levels + 1)
                 * np.exp(-rotational_constant() * levels * (levels + 1) / kT))
rot_classical = kT / (2 * rotational_constant())
assert abs(rot_sum / rot_classical - 1) < 0.01

# Test: at the threshold, one more gas molecule costs as much as two layer
# atoms plus the opening work; the gas side is a finite difference in N
p_bare = threshold(temperature, 0.0)
p_cov = threshold(temperature, net_adhesion)
for pressure, w in ((p_bare, 0.0), (p_cov, net_adhesion)):
    number = 1.0e6
    volume = number * kT / pressure
    log_q = np.log(gas_partition_density(temperature) * volume)

    def helmholtz(n):
        return -kT * (n * log_q - gammaln(n + 1))

    mu_molecule = helmholtz(number + 1) - helmholtz(number)
    target = 2 * (layer_energy(temperature) + w / density)
    assert abs(mu_molecule - target) < 1e-5


# Test: closed vessel with a fixed number of molecules and 50 patches, each
# empty or holding 4 atoms; weights are counted explicitly (kT = 1)
def half_filling_pressure(opening_work):
    patches, atoms, phi_test, q_volume = 50, 4, -1.0, 1.5e5
    filled = np.arange(patches + 1)

    def mean_filled(total):
        left = total - filled * atoms / 2
        log_weight = (gammaln(patches + 1) - gammaln(filled + 1)
                      - gammaln(patches - filled + 1)
                      - filled * (atoms * phi_test + opening_work)
                      + left * np.log(q_volume) - gammaln(left + 1))
        weight = np.exp(log_weight - log_weight.max())
        return np.sum(filled * weight) / np.sum(weight)

    total = brentq(lambda n: mean_filled(n) - patches / 2, 1e3, 1e7)
    return total - patches / 2 * atoms / 2      # proportional to pressure


patch_work, patch_atoms = 6.0, 4
counted_log = np.log(half_filling_pressure(patch_work)
                     / half_filling_pressure(0.0))
formula_log = 2 * patch_work / patch_atoms
assert abs(counted_log - formula_log) < 2e-3


# Test: lattice strip solved by transfer matrix (kT = 1, one site = unit area).
# Site states: 0 open and empty, 1 open and filled, 2 closed by graphene.
def strip(mu, attraction, adhesion=0.0, wall=0.0, states=2, width=5):
    rows = np.array(list(itertools.product(range(states), repeat=width)))
    bond = np.zeros((3, 3))
    bond[1, 1] = attraction
    bond[2, :2] = bond[:2, 2] = -wall
    site = np.array([0.0, mu, adhesion])
    along = (site[rows] + bond[rows, np.roll(rows, 1, axis=1)]).sum(axis=1)
    across = bond[rows[:, None, :], rows[None, :, :]].sum(axis=2)
    matrix = np.exp(across + (along[:, None] + along[None, :]) / 2)
    top = len(rows) - 1
    value, vector = eigh(matrix, subset_by_index=[top, top])
    filled = np.sum(vector[:, 0] ** 2 * (rows == 1).mean(axis=1))
    return np.log(value[0]) / width, filled


site_adhesion, attraction = 2.0, 4.0
mu_condense = brentq(lambda m: strip(m, attraction)[1] - 0.5, -9.0, -7.1)
mu_open = brentq(lambda m: strip(m, attraction, site_adhesion, 1.5, 3)[1]
                 - 0.5, -7.5, -4.0)
spreading, strip_density = strip(mu_open, attraction)
strip_log = 2 * (mu_open - mu_condense)
strip_formula = 2 * site_adhesion / strip_density
# opening happens where the spreading pressure equals the adhesion; rare
# thermal defects of the closed and filled phases shift it by under 0.003
assert abs(spreading - site_adhesion) < 3e-3
assert abs(strip_log - strip_formula) < 6e-3

# Independent sites: no condensation; reference is half filling on bare metal
x = net_adhesion / (density * kT)
mu_free = brentq(lambda m: strip(m, 0.0)[0] - x, -5.0, 10.0)
ratio_sites = (np.exp(x) - 1) ** 2
coverage_sites = 1 - np.exp(-x)
assert abs(np.exp(2 * mu_free) / ratio_sites - 1) < 1e-8
assert abs(strip(mu_free, 0.0)[1] - coverage_sites) < 1e-8

# Compressible layer: closed form against direct minimization
stiffness = 1.0
phi_now = layer_energy(temperature)


def opening_potential(w):
    def cost(s):
        strain = (s - density) ** 2 / density
        return (phi_now * s + stiffness / 2 * strain + w) / s
    best = minimize_scalar(cost, bounds=(0.5 * density, 2 * density),
                           method="bounded", options={"xatol": 1e-10})
    return best.fun, best.x


shift_soft = stiffness * (np.sqrt(1 + 2 * net_adhesion
                                  / (density * stiffness)) - 1)
mu_soft, density_soft = opening_potential(net_adhesion)
assert abs(mu_soft - phi_now - shift_soft) < 1e-8
step = 1e-3
slope = (opening_potential(net_adhesion + step)[0]
         - opening_potential(net_adhesion - step)[0]) / (2 * step)
assert abs(slope * density_soft - 1) < 1e-4
ratio_soft = np.exp(2 * shift_soft / kT)

# Thermal flutter of graphene: classical closed form against the quantum mode
# integral up to the zone edge; cutoff and quantum terms are a few per cent.
# Both hold for a rigid support; a silver surface that yields under the same
# springs gives about 0.05 eV/nm2 and a factor of about 0.60 to 0.64
bending, spring_metal, spring_oxygen = 1.4, 600.0, 300.0
flutter = kT / 8 * (np.sqrt(spring_metal / bending)
                    - np.sqrt(spring_oxygen / bending))
cell_area = 0.0524
mass_area = 24 * const.atomic_mass / (cell_area * 1e-18)


def flutter_integrand(q):
    def free(spring):
        force = (bending * q ** 4 + spring) * EV / 1e-36
        quantum = HBAR * np.sqrt(force / mass_area)
        return mode_free_energy(quantum, kT)
    return q / (2 * np.pi) * (free(spring_metal) - free(spring_oxygen))


flutter_modes = quad(flutter_integrand, 0, np.sqrt(4 * np.pi / cell_area))[0]
assert abs(flutter_modes / flutter - 1) < 0.10

# Rim of a pocket: stationary radius found numerically from the pocket energy
line_energy, radius = 1.0, 20.0
drive = net_adhesion + line_energy / radius


def minus_pocket_energy(r):
    return -(np.pi * r ** 2 * (net_adhesion - drive)
             + 2 * np.pi * r * line_energy)


top_radius = minimize_scalar(minus_pocket_energy, bounds=(1, 100),
                             method="bounded").x
assert abs(top_radius / radius - 1) < 1e-4

# Stiffer O vibration under graphene: formula against a sum over levels
stiffer = 1.05 * mode_energy
vib_shift = mode_free_energy(stiffer, kT) - mode_free_energy(mode_energy, kT)
quanta = np.arange(400) + 0.5
vib_sum = -kT * np.log(np.sum(np.exp(-quanta * stiffer / kT))
                       / np.sum(np.exp(-quanta * mode_energy / kT)))
assert abs(vib_sum - vib_shift) < 1e-10


def factor(extra_work):
    return np.exp(2 * extra_work / (density * kT))


def stability_temperature(w, torr):
    return brentq(lambda T: np.log(threshold(T, w) * PRESSURE_UNIT / torr),
                  250, 1000)


virial = 0.02
ratio = p_cov / p_bare
T_bare = stability_temperature(0.0, 100.0)
T_cov = stability_temperature(net_adhesion, 100.0)
assert T_cov < T_bare

print("INPUTS (rough, regime of graphene on silver)")
print(f"temperature {temperature:.0f} K, kT {kT:.5f} eV")
print(f"oxygen density s {density:.1f} atoms/nm2")
print(f"adhesion to clean metal {adhesion_metal:.2f} eV/nm2")
print(f"adhesion to oxygen layer {adhesion_oxygen:.2f} eV/nm2")
print(f"net adhesion w {net_adhesion:.2f} eV/nm2"
      f" = {net_adhesion * EV / 1e-18:.3f} J/m2")
print(f"O binding {binding:.2f} eV, three O modes of {mode_energy:.3f} eV")
print(f"O2 bond {bond_length:.2f} nm, O2 stretch {stretch_energy:.2f} eV")
print("MAIN RESULTS")
print(f"layer free energy phi {phi_now:.4f} eV per O atom")
print(f"O2 partition density q {gas_partition_density(temperature):.4e} /nm3")
print(f"shift w/s {net_adhesion / density:.4f} eV per O atom")
print(f"exponent 2w/(s kT) {2 * x:.4f}")
print(f"pressure ratio {ratio:.1f}")
print(f"threshold on bare metal {p_bare * PRESSURE_UNIT:.3g} Torr")
print(f"threshold under graphene {p_cov * PRESSURE_UNIT:.3g} Torr"
      f" = {p_cov * PRESSURE_UNIT * TORR:.3g} Pa")
for T in (400.0, 600.0):
    print(f"pressure ratio at {T:.0f} K"
          f" {threshold(T, net_adhesion) / threshold(T, 0.0):.1f}")
print(f"stable up to, at 100 Torr: bare {T_bare:.0f} K, covered {T_cov:.0f} K")
print(f"both pressures change by {np.exp(2 * 0.05 / kT):.1f} times"
      " per 0.05 eV of O binding")
print("TESTS (kT = 1)")
print(f"vessel count: ln ratio {counted_log:.5f}, formula {formula_log:.5f}")
print(f"lattice: condensation mu {mu_condense:.4f}, opening mu {mu_open:.4f}")
print(f"lattice: spreading pressure at opening {spreading:.4f},"
      f" adhesion {site_adhesion:.4f}")
print(f"lattice: density at opening {strip_density:.5f} per site")
print(f"lattice: ln ratio {strip_log:.4f}, formula {strip_formula:.4f}")
print(f"rotation: level sum {rot_sum:.2f}, classical {rot_classical:.2f}")
print("NEGLECTED EFFECTS")
print(f"residual adhesion ignored: ratio {factor(adhesion_metal):.3g},"
      f" too high by {factor(adhesion_oxygen):.3g} times")
print(f"error of 0.1 eV/nm2 in w: factor {factor(0.1):.2f}")
print(f"independent sites: ratio {ratio_sites:.1f},"
      f" coverage at opening {coverage_sites:.3f}")
print(f"compressible layer, K {stiffness:.1f} eV: ratio {ratio_soft:.1f},"
      f" density {density_soft:.2f} atoms/nm2")
print(f"flutter: bending stiffness {bending:.1f} eV, springs"
      f" {spring_metal:.0f} and {spring_oxygen:.0f} eV/nm4")
print(f"flutter on a rigid support lowers w by {flutter:.4f} eV/nm2"
      f" (mode integral {flutter_modes:.4f}): factor {factor(-flutter):.3f}")
print(f"rim {line_energy:.1f} eV/nm, radius {radius:.0f} nm:"
      f" factor {factor(line_energy / radius):.3f}")
print(f"O mode stiffer by 5 per cent: {vib_shift:.5f} eV per atom,"
      f" factor {np.exp(2 * vib_shift / kT):.3f}")
print(f"gas imperfection, virial volume {virial:.2f} nm3:"
      f" relative change {virial * p_cov / kT:.1e}")
print("no test failed")
```

Running it gives:

```
INPUTS (rough, regime of graphene on silver)
temperature 500 K, kT 0.04309 eV
oxygen density s 5.0 atoms/nm2
adhesion to clean metal 1.50 eV/nm2
adhesion to oxygen layer 1.00 eV/nm2
net adhesion w 0.50 eV/nm2 = 0.080 J/m2
O binding 0.65 eV, three O modes of 0.050 eV
O2 bond 0.12 nm, O2 stretch 0.20 eV
MAIN RESULTS
layer free energy phi -0.6236 eV per O atom
O2 partition density q 1.3681e+08 /nm3
shift w/s 0.1000 eV per O atom
exponent 2w/(s kT) 4.6418
pressure ratio 103.7
threshold on bare metal 1.9 Torr
threshold under graphene 197 Torr = 2.63e+04 Pa
pressure ratio at 400 K 331.0
pressure ratio at 600 K 47.9
stable up to, at 100 Torr: bare 586 K, covered 485 K
both pressures change by 10.2 times per 0.05 eV of O binding
TESTS (kT = 1)
vessel count: ln ratio 3.00002, formula 3.00000
lattice: condensation mu -8.0000, opening mu -5.9997
lattice: spreading pressure at opening 2.0003, adhesion 2.0000
lattice: density at opening 0.99995 per site
lattice: ln ratio 4.0006, formula 4.0002
rotation: level sum 118.91, classical 118.74
NEGLECTED EFFECTS
residual adhesion ignored: ratio 1.12e+06, too high by 1.08e+04 times
error of 0.1 eV/nm2 in w: factor 2.53
independent sites: ratio 84.4, coverage at opening 0.902
compressible layer, K 1.0 eV: ratio 84.0, density 5.48 atoms/nm2
flutter: bending stiffness 1.4 eV, springs 600 and 300 eV/nm4
flutter on a rigid support lowers w by 0.0327 eV/nm2 (mode integral 0.0316): factor 0.738
rim 1.0 eV/nm, radius 20 nm: factor 1.591
O mode stiffer by 5 per cent: 0.00234 eV per atom, factor 1.115
gas imperfection, virial volume 0.02 nm3: relative change 7.6e-05
no test failed
```
